Dear colleague,

A uniform, fully ionised hydrogen plasma carries a current between ions that an outside bath holds at a fixed temperature. You change one thing: the density, the ion temperature, the supply current, or the way in which the electrons lose energy. In which direction do the largest steady field and the current at that field move, and by how much? I answer each case first by reasoning and then by calculation, after setting out the one balance that all the answers share.

THE MODEL

Temperatures are in energy units, so Boltzmann's constant does not appear. The ions have charge +e, mass M (the proton mass) and temperature T. The electrons have mass m, density n and temperature Te, and their distribution stays close to a Maxwellian. There is no magnetic field, and elastic collisions with ions are the electrons' sole energy loss.

An electron of speed v loses its directed momentum to the ions at a rate proportional to 1/v³. Averaging this rate over a slightly shifted Maxwellian gives the collision time, in SI units:

τ = 3 √m Te^(3/2) / [4 √(2π) n (e²/4πε₀)² lnΛ]

The Spitzer conductivity is σ = g n e² τ/m, where g accounts for the distortion of the distribution by the field. I use assumed values g = 1.96 and lnΛ = 7, and hold both fixed throughout.

For M ≫ m, the Landau–Spitzer law gives the energy passed to the ions per unit volume and time as 3(m/M) n (Te − T)/τ. Writing this as (3/2) n (Te − T)/τE defines the energy relaxation time, τE = Mτ/(2m). Both the mobility and τE therefore grow as Te^(3/2).

Let x = Te/T, and let a subscript 0 mark a coefficient taken at Te = T. More generally, put mobility ∝ x^s and τE ∝ x^t. In the steady state, Joule heating equals loss:

σ₀ x^s E² = (3/2) n T (x − 1)/(τE₀ x^t)

With E₀² = 3nT/(2σ₀τE₀) and j₀ = σ₀E₀, this becomes

E² = E₀² (x − 1) x^(−s−t)
j² = j₀² (x − 1) x^(s−t)

For x ≫ 1, E² goes as Te^(1−s−t) and j² as Te^(1+s−t). Eliminating Te, when s + t ≠ 1, gives

j ∝ E^[(1+s−t)/(1−s−t)]

The sign of this exponent does not settle the type of characteristic by itself. One must ask separately whether E and j rise or fall as Te rises:

• s + t > 1 and t − s < 1: E falls while j rises, which is S-type behaviour. A fixed field above the maximum gives thermal runaway.
• t − s > 1 and s + t < 1: j falls while E rises, which is N-type behaviour.
• t − s = 1 and s + t < 1: j saturates while E rises.
• s + t > 1 and t − s > 1: both E and j fall, so neither can be raised without limit.

Our plasma has s = t = 3/2, which puts it in the first class. On its hot branch E ∝ 1/Te, j ∝ Te^(1/2) and j ∝ E^(−1/2).

THE STARTING POINT

For s = t = 3/2 the balance reads E² = E₀²(x − 1)/x³ and j² = j₀²(x − 1). The derivative of (x − 1)/x³ vanishes at x = 3/2. The largest steady field and the current there are therefore

Ec = 2E₀/(3√3), jc = j₀/√2

Inserting τ gives E₀ = (m/eτ₀) √(3T/(gM)) and j₀ = n e √(3gT/M). The collision time has dropped out of j₀.

Take n = 10²⁰ m⁻³ and T = 1 eV. Then τ₀ = 4.92 × 10⁻¹⁰ s and τE₀ = 4.51 × 10⁻⁷ s, and the limits are Ec = 53.9 V/m and jc = 2.69 × 10⁵ A/m². The drift speed stays below √(3gm/M) = 0.0566 times √(Te/m), so the drift is slow on the thermal scale, as the linear conductivity requires.

At a fixed field, heating minus loss is proportional to x^(3/2)[E²/E₀² − (x − 1)/x³]. Below Ec this vanishes at two temperatures. At 40 V/m they are Te = 1.11 T and Te = 2.81 T. The cooler state is stable, because a small rise in Te makes loss exceed heating. The hotter state is a threshold: electrons warmed beyond it keep warming. Above Ec the bracket is positive at every Te, and the model has no steady state.

FIRST CHANGE: TWICE THE DENSITY

Reasoning. The conductivity at a given Te does not move, because twice as many electrons each have half the collision time. The loss per unit volume grows fourfold: there are twice as many electrons, and each passes on its energy twice as fast. The field needed to balance it doubles. With σ unchanged, the current at the limit doubles too, while the limiting temperature stays at 3T/2.

Calculation. The limiting field rises from 53.9 to 108 V/m, and the limiting current density from 2.69 × 10⁵ to 5.38 × 10⁵ A/m².

The working point at 40 V/m cools. Its excess Te − T falls from 0.112 to 0.0218 eV. This is more than a fourfold drop: x − 1 = x³E²/E₀², so the fourfold fall of E²/E₀² is joined by a fall of x³.

SECOND CHANGE: TWICE THE ION TEMPERATURE

Reasoning. One might expect warmer surroundings merely to shift Te upwards. But the limit sits at Te = 3T/2, so the collision time there grows as T^(3/2). Conductivity grows by the same factor. The loss goes as T/T^(3/2) = T^(−1/2). Their ratio fixes E², which therefore goes as T^(−2), and the limiting field halves. The limiting current goes as T^(3/2) · T^(−1) = T^(1/2) and rises by √2.

Calculation. The limiting field drops to 27.0 V/m, while the limiting current density rises to 3.80 × 10⁵ A/m². The applied 40 V/m was below the old limit and is above the new one. A plasma that was steady before the change now has no steady state at that field, and its electron temperature runs away within the model.

THIRD CHANGE: TWICE THE SUPPLY CURRENT

Now let the supply fix the current density at 10⁶ A/m², above jc, and double it. Assume first that the plasma stays uniform.

Reasoning. On the hot branch Te ∝ j², so Te should rise fourfold. Since E ∝ 1/Te, the field should fall to a quarter. The power density jE should then fall to half: the hotter electrons collide so much less often that they pass on less energy, despite their larger temperature excess.

Calculation. Here x = 1 + (j/j₀)², so it is the excess Te − T that rises fourfold at any current. Te goes from 7.92 to 28.7 eV. The field falls from 16.5 to 4.80 V/m, a factor of 0.290, and the power density changes by a factor of 0.581. Both factors lie above the power-law values of 1/4 and 1/2 because T is not dropped from the balance.

Does fixing the current make this state stable? If the whole plasma warms together, yes. The heating is j²/σ, and a small temperature disturbance decays at the rate x^(−3/2)/τE₀.

Now divide the plasma into two equal halves side by side, with no heat flow between them. They share one field and a fixed total current. Warm one half slightly and cool the other equally. To first order the total conductance does not change, so neither does the field. Each half then responds as it would at fixed field, and the difference grows at the rate

(2x − 3) x^(−5/2)/τE₀

This is positive for x > 3/2, which covers the whole hot branch. The e-folding time is 6.20 × 10⁻⁶ s before the current is doubled and 3.65 × 10⁻⁵ s after it. The predicted fall in field therefore compares two uniform steady states, and neither is stable against this division of the current. This is the overheating instability of the S-type branch.

FOURTH CHANGE: A DIFFERENT ENERGY LOSS

Keep the Spitzer conductivity and the value τE₀, but replace the elastic loss by an assumed model loss with another exponent t.

Reasoning for t = 0. The energy time no longer lengthens as the electrons warm, so at every Te > T the loss is larger than before. Each such temperature needs a larger field, and the limit moves up. It does not disappear, because s + t = 3/2 still exceeds 1. The hot branch becomes j ∝ E^(−5).

Calculation for t = 0. For s + t > 1 the maximum of (x − 1)x^(−s−t) lies at x = (s + t)/(s + t − 1), here x = 3. The limiting field is √2 E₀/3^(3/4) = 86.9 V/m, which is 1.61 times the elastic value. The current there is √2 · 3^(3/4) j₀, or 4.56 times the elastic value.

Reasoning for t = −1. Now s + t = 1/2, below the threshold. Cooling strengthens with Te fast enough to keep pace with the growing conductivity, so the field limit should vanish.

Calculation for t = −1. The balance is E² = E₀²(x − 1)/√x, which rises at every x > 1. For x ≫ 1, Te ∝ E⁴ and j ∝ E⁷. Doubling the field there multiplies Te by 16.0 and j by 128. The response is steep, but each field has one steady state, and it is stable. With s = 3/2, the field limit disappears once t is below −1/2.

Could a loss that weakens faster with Te produce N-type behaviour instead? That needs t > 1 + s and t < 1 − s together, hence s < 0. Spitzer conductivity has s = 3/2, so no choice of t will do it, and saturation is excluded in the same way.

What happens for t > 5/2 is a second limit, this time on the current. Take t = 7/2 as an assumed example. Then j² = j₀²(x − 1)/x², with its maximum at x = 2, so the current density cannot exceed j₀/2 = 1.90 × 10⁵ A/m² in a steady uniform state. Above that value even a current-controlled supply drives the electron temperature away.

Two questions put to the balance settle the type of characteristic: as Te rises on the hot branch, does the field needed rise, and does the current? Density and ion temperature move the limits without changing either answer. With Spitzer conductivity, changing the loss exponent can change either answer, but not both at once.